# How Much Trap Energy Does a Frequency Scan Cover?: test program

```python
"""
Result under test: in the MOS conductance method, scanning the frequency from
f_lo to f_hi at temperature T moves the probed trap energy by
    width = k T ln(f_hi / f_lo)
if the capture cross-section does not depend on energy.
Symbols: depth = E_c - E at the surface (eV); sigma = cross-section (cm^2);
v = mean thermal speed (cm/s); Nc = conduction-band density of states (cm^-3);
n_s = surface electron density; tau = 1/(sigma v n_s); x = omega tau;
g = -d ln(sigma)/d(depth) (1/eV), zero for a constant cross-section.
The probed energy is the surface Fermi energy at the peak of Gp/omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

K_EV = const.k / const.e
F_LO, F_HI = 1e3, 1e6
TEMPS = (300.0, 77.0)
SIGMA = 1e-15                   # rough typical value, cm^2
DOPING = 1e16                   # cm^-3
M_LONG, M_TRANS = 0.92, 0.19    # rough silicon electron masses / m0
M_DOS = (36 * M_LONG * M_TRANS**2) ** (1 / 3)
M_COND = 3 / (1 / M_LONG + 2 / M_TRANS)


def band_density(T, mass=M_DOS):
    m = mass * const.m_e
    return 2 * (2 * np.pi * m * const.k * T / const.h**2) ** 1.5 * 1e-6


def thermal_speed(T, mass=M_COND):
    return 100 * np.sqrt(8 * const.k * T / (np.pi * mass * const.m_e))


Y_GRID = np.linspace(0, 9, 601)


def fermi_density(depth, T):
    """Surface electron density from the Fermi-Dirac integral."""
    eta = -np.atleast_1d(depth) / (K_EV * T)
    integrand = Y_GRID**2 * expit(eta[:, None] - Y_GRID**2)
    integral = trapezoid(integrand, Y_GRID, axis=1)
    return band_density(T) * 4 / np.sqrt(np.pi) * integral


Z_GRID = np.linspace(-40, 40, 4001)     # (E - E_F)/kT of the levels
OCC, EMPTY = expit(-Z_GRID), expit(Z_GRID)


def level_sum(depth, f, T, sigma=SIGMA, g=0.0, anchor=0.0):
    """Gp/omega in units of q^2 Dit, summed over individual levels."""
    level_depth = depth - Z_GRID * K_EV * T
    sig = sigma * np.exp(-g * (level_depth - anchor))
    tau = 1 / (sig * thermal_speed(T) * fermi_density(depth, T)[0])
    a = 2 * np.pi * f * tau * OCC
    return trapezoid(OCC * EMPTY * a / (1 + a**2), Z_GRID)


def continuum(x):
    return np.log1p(x**2) / (2 * x)


def patchy(depth, f, T, spread):
    """Conductance averaged over Gaussian surface-potential fluctuations."""
    s = np.linspace(-6, 6, 601)
    n = fermi_density(depth + spread * s, T)
    x = 2 * np.pi * f / (SIGMA * thermal_speed(T) * n)
    weight = np.exp(-s**2 / 2)
    return trapezoid(weight * continuum(x), s) / trapezoid(weight, s)


def peak_depth(curve):
    res = minimize_scalar(lambda d: -np.log(curve(d)), bounds=(0.005, 0.75),
                          method="bounded", options={"xatol": 1e-9})
    assert res.success
    return res.x


def driven_level(f0, w, u0):
    """Response of one level, time in units of tau, drive u0 sin(w t)."""
    period = 2 * np.pi / w
    t = np.linspace(11 * period, 12 * period, 801)

    def rate(time, y):
        return np.exp(u0 * np.sin(w * time)) * (1 - y) - (1 - f0) / f0 * y

    sol = solve_ivp(rate, (0, t[-1]), [f0], t_eval=t, rtol=1e-9,
                    atol=1e-12, max_step=period / 20)
    re = 2 / period * trapezoid(sol.y[0] * np.sin(w * t), t) / u0
    im = 2 / period * trapezoid(sol.y[0] * np.cos(w * t), t) / u0
    return re + 1j * im


def linear_level(f0, w):
    return f0 * (1 - f0) / (1 + 1j * w * f0)


# Linear response of one level against the nonlinear rate equation.
for f0, w in ((0.3, 2.0), (0.5, 0.7), (0.8, 5.0)):
    exact, formula = driven_level(f0, w, 0.01), linear_level(f0, w)
    assert abs(exact - formula) < 1e-3 * abs(formula)

# Continuum formula against the sum over levels.
for f in (1e2, 1e4, 1e6):
    n = fermi_density(0.40, 300.0)[0]
    x = 2 * np.pi * f / (SIGMA * thermal_speed(300.0) * n)
    assert abs(level_sum(0.40, f, 300.0) / continuum(x) - 1) < 1e-5

x_peak = brentq(lambda x: 2 * x**2 / (1 + x**2) - np.log1p(x**2), 1, 5)
print(f"omega*tau at the conductance peak: {x_peak:.4f}")
print(f"ln(f_hi/f_lo): {np.log(F_HI / F_LO):.4f}")
print(f"masses/m0: density of states {M_DOS:.3f}, speed {M_COND:.3f}")
print(f"sigma {SIGMA:.0e} cm2, doping {DOPING:.0e} cm-3")

# Thermal smear: energy weight of the levels at the peak, in units of kT.
smear = OCC**2 * EMPTY / (1 + (x_peak * OCC) ** 2)
above = Z_GRID[smear > smear.max() / 2]
smear_kt = above[-1] - above[0]
print(f"full width at half maximum of one reading, in whole grid steps: {smear_kt:.2f} kT")

SLOPE = np.log(10) / 0.2        # one decade of sigma per 0.2 eV
SPREAD = 0.030                  # rough potential fluctuation, eV
AC_AMPLITUDE = 0.010            # surface-potential amplitude, V
DONOR_DEPTH = 0.045             # rough phosphorus level, eV
print(f"assumed potential spread (std): {1e3 * SPREAD:.0f} meV")
widths, windows = {}, {}
for T in TEMPS:
    kt = K_EV * T
    v, nc = thermal_speed(T), band_density(T)
    formula = [kt * np.log(SIGMA * v * nc * x_peak / (2 * np.pi * f))
               for f in (F_HI, F_LO)]
    found = [peak_depth(lambda d, f=f: level_sum(d, f, T))
             for f in (F_HI, F_LO)]
    assert np.allclose(found, formula, rtol=0, atol=1e-5)
    width = kt * np.log(F_HI / F_LO)
    width_found = found[1] - found[0]
    assert abs(width_found / width - 1) < 2e-4
    widths[T], windows[T] = width, found

    # A tenfold smaller sigma shifts the interval but keeps its width.
    weak = [peak_depth(lambda d, f=f: level_sum(d, f, T, SIGMA / 10))
            for f in (F_HI, F_LO)]
    assert abs((weak[1] - weak[0]) / width - 1) < 2e-4
    shift = found[0] - weak[0]
    assert abs(shift / (kt * np.log(10)) - 1) < 2e-3

    # Energy-dependent cross-section, equal to SIGMA at mid-interval.
    middle, sloped = sum(found) / 2, []
    for g in (SLOPE, -SLOPE):
        d = [peak_depth(lambda q, f=f: level_sum(q, f, T, SIGMA, g, middle))
             for f in (F_HI, F_LO)]
        expected = np.log(F_HI / F_LO) / (1 / kt + g)
        assert abs((d[1] - d[0]) / expected - 1) < 1e-3
        sloped.append(d[1] - d[0])

    # For constant Dit and spread, fluctuations keep the travel of the peak.
    blurred = [peak_depth(lambda d, f=f: patchy(d, f, T, SPREAD))
               for f in (F_HI, F_LO)]
    width_blurred = blurred[1] - blurred[0]
    assert abs(width_blurred / width - 1) < 5e-3

    # Bulk Fermi depth for a single donor level (spin degeneracy 2).
    n1 = nc / 2 * np.exp(-DONOR_DEPTH / kt)
    n_bulk = (-n1 + np.sqrt(n1**2 + 4 * n1 * DOPING)) / 2
    bulk_depth = kt * np.log(nc / n_bulk)
    assert found[0] > bulk_depth        # interval lies in depletion

    degeneracy = 1 - fermi_density(found[0], T)[0] / (
        nc * np.exp(-found[0] / kt))
    u_ac = AC_AMPLITUDE / kt
    loss_ratio = (driven_level(0.5, x_peak, u_ac).imag
                  / linear_level(0.5, x_peak).imag)
    mass_shift = kt * np.log(v / thermal_speed(T, M_DOS))

    print(f"--- T = {T:.0f} K: kT = {1e3 * kt:.3f} meV")
    print(f"Nc = {nc:.3e} cm-3, v = {v:.3e} cm/s")
    print(f"probed depth at 1 MHz: {found[0]:.4f} eV")
    print(f"probed depth at 1 kHz: {found[1]:.4f} eV")
    print(f"width from level sum: {width_found:.4f} eV")
    print(f"width from kT ln(f_hi/f_lo): {width:.4f} eV")
    print(f"width, sigma falling 10x per 0.2 eV deeper: {sloped[0]:.4f} eV")
    print(f"width, sigma rising 10x per 0.2 eV deeper: {sloped[1]:.4f} eV")
    print(f"shift if sigma is 10x smaller: {shift:.4f} eV shallower")
    print(f"shift if v uses the density-of-states mass: {mass_shift:.4f} eV")
    print(f"thermal smear of one reading (FWHM, whole grid steps): {smear_kt * kt:.4f} eV")
    print(f"peak travel with potential fluctuations: {width_blurred:.4f} eV")
    print(f"degeneracy error of n_s at 1 MHz peak: {degeneracy:.1e}")
    print(f"ionized donor fraction in bulk, single donor level: {n_bulk / DOPING:.3f}")
    print(f"bulk Fermi depth: {bulk_depth:.4f} eV")
    print(f"10 mV ac amplitude / (kT/q): {u_ac:.2f}")
    print(f"loss of level at E_F, 10 mV / small-signal: {loss_ratio:.3f}")

assert round(widths[300.0], 2) == 0.18
assert round(widths[77.0], 3) == 0.046

print("--- comparison and some further neglected effects")
unseen = windows[300.0][0] - windows[77.0][1]
assert unseen > 0
print(f"gap between the two intervals: {unseen:.4f} eV")
print(f"width ratio 300 K / 77 K: {widths[300.0] / widths[77.0]:.3f}")
decades = widths[300.0] / (K_EV * 77.0 * np.log(10))
print(f"decades needed at 77 K for the 300 K width: {decades:.2f}")
fwhm_spread = 2 * np.sqrt(2 * np.log(2)) * SPREAD
print(f"FWHM of the potential fluctuations: {fwhm_spread:.4f} eV")

GAP_300, M_HOLE = 1.12, 0.8     # rough silicon values, eV and m0
p_over_n = (M_HOLE / M_DOS) ** 1.5 * np.exp(
    -(GAP_300 - 2 * windows[300.0][1]) / (K_EV * 300.0))
print(f"hole/electron density at 300 K, 1 kHz peak: {p_over_n:.1e}")

BARRIER, M_OXIDE = 3.1, 0.42    # rough Si/SiO2 values, eV and m0
kappa = np.sqrt(2 * M_OXIDE * const.m_e * BARRIER * const.e) / const.hbar
kappa_nm = kappa * 1e-9
print(f"tunnelling decay constant in SiO2: {kappa_nm:.2f} 1/nm")
reach = np.log(F_HI / F_LO) / (2 * kappa_nm)
print(f"oxide distance scanned, levels much shallower than the probed range: {reach:.2f} nm")
for T in TEMPS:
    error = K_EV * T * 2 * kappa_nm * 0.1
    print(f"energy error for a trap 0.1 nm deep, {T:.0f} K: {error:.4f} eV")
print("PASS")
```

Printed output:

```
omega*tau at the conductance peak: 1.9803
ln(f_hi/f_lo): 6.9078
masses/m0: density of states 1.061, speed 0.258
sigma 1e-15 cm2, doping 1e+16 cm-3
full width at half maximum of one reading, in whole grid steps: 2.84 kT
assumed potential spread (std): 30 meV
--- T = 300 K: kT = 25.852 meV
Nc = 2.744e+19 cm-3, v = 2.117e+07 cm/s
probed depth at 1 MHz: 0.3133 eV
probed depth at 1 kHz: 0.4918 eV
width from level sum: 0.1786 eV
width from kT ln(f_hi/f_lo): 0.1786 eV
width, sigma falling 10x per 0.2 eV deeper: 0.1376 eV
width, sigma rising 10x per 0.2 eV deeper: 0.2543 eV
shift if sigma is 10x smaller: 0.0595 eV shallower
shift if v uses the density-of-states mass: 0.0183 eV
thermal smear of one reading (FWHM, whole grid steps): 0.0734 eV
peak travel with potential fluctuations: 0.1786 eV
degeneracy error of n_s at 1 MHz peak: 1.9e-06
ionized donor fraction in bulk, single donor level: 0.996
bulk Fermi depth: 0.2048 eV
10 mV ac amplitude / (kT/q): 0.39
loss of level at E_F, 10 mV / small-signal: 0.987
--- T = 77 K: kT = 6.635 meV
Nc = 3.568e+18 cm-3, v = 1.073e+07 cm/s
probed depth at 1 MHz: 0.0624 eV
probed depth at 1 kHz: 0.1082 eV
width from level sum: 0.0458 eV
width from kT ln(f_hi/f_lo): 0.0458 eV
width, sigma falling 10x per 0.2 eV deeper: 0.0426 eV
width, sigma rising 10x per 0.2 eV deeper: 0.0496 eV
shift if sigma is 10x smaller: 0.0153 eV shallower
shift if v uses the density-of-states mass: 0.0047 eV
thermal smear of one reading (FWHM, whole grid steps): 0.0188 eV
peak travel with potential fluctuations: 0.0458 eV
degeneracy error of n_s at 1 MHz peak: 2.9e-05
ionized donor fraction in bulk, single donor level: 0.360
bulk Fermi depth: 0.0458 eV
10 mV ac amplitude / (kT/q): 1.51
loss of level at E_F, 10 mV / small-signal: 0.821
--- comparison and some further neglected effects
gap between the two intervals: 0.2051 eV
width ratio 300 K / 77 K: 3.896
decades needed at 77 K for the 300 K width: 11.69
FWHM of the potential fluctuations: 0.0706 eV
hole/electron density at 300 K, 1 kHz peak: 3.4e-03
tunnelling decay constant in SiO2: 5.85 1/nm
oxide distance scanned, levels much shallower than the probed range: 0.59 nm
energy error for a trap 0.1 nm deep, 300 K: 0.0302 eV
energy error for a trap 0.1 nm deep, 77 K: 0.0078 eV
PASS
```
